# De Broglie wavelength of a 100 keV electron in beam writing

## Problem

An electron-beam writer accelerates electrons from rest to a kinetic energy of 100000 eV. After acceleration the electron moves freely, in a region without fields.

(a) Find the momentum $p$ of the electron as a function of its kinetic energy $T$, using relativistic mechanics.

(b) Find its de Broglie wavelength $\lambda$, and the ratio of $\lambda$ to the nonrelativistic estimate $\lambda_0$ at the same kinetic energy.

(c) Evaluate both wavelengths. Which is longer, and why?

(d) Examine the result for $T$ much smaller and much larger than the rest energy.

(e) By how much does a small error in the energy change the wavelength? Compare this with the relativistic correction.

**Conventions.** The algebra uses atomic units, in which $\hbar$, the electron's rest mass and the elementary charge equal 1. The speed of light is then $c=137.036$, the rest energy is $c^2$, and Planck's constant is $2\pi$. The kinetic energy $T$ does not include the rest energy. One atomic unit of energy is 27.21139 eV, and one of length is 0.0529177 nm. Three relations are taken as known: the momentum $p=\gamma v$ with $\gamma=1/\sqrt{1-v^2/c^2}$, the law of motion $F=dp/dt$, and the de Broglie relation $\lambda=2\pi/p$.

## Hints

**For (a).** The kinetic energy is the work done by the accelerating force. Turn $F\,dx$ into an expression containing only $v$ and $dp$, then write $v$ in terms of $p$.

**For (b).** Take the nonrelativistic momentum out of the square root as a factor.

**For (c).** Compare three quantities at fixed kinetic energy: the true speed, the Newtonian speed $\sqrt{2T}$ and the true momentum. With unit mass, all three are in the same units. Do not assume that a slower electron has less momentum.

**For (d).** The size of $T/c^2$ decides which term in $p^2$ dominates.

**For (e).** The relation between work and momentum found in (a) already contains the derivative you need.

## Solution

### (a) Momentum from work

Let the electron move along $x$ under a force $F$. In a short time $dt$ it travels $dx=v\,dt$, so its kinetic energy rises by

$$dT=F\,dx=\frac{dp}{dt}\,v\,dt=v\,dp .$$

To integrate this, we need $v$ as a function of $p$. Squaring $p=\gamma v$ gives

$$p^2\left(1-\frac{v^2}{c^2}\right)=v^2
\quad\Rightarrow\quad
p^2=v^2\left(1+\frac{p^2}{c^2}\right)
\quad\Rightarrow\quad
v=\frac{p}{\sqrt{1+p^2/c^2}} .$$

Comparison with $v=p/\gamma$ also shows that $\gamma=\sqrt{1+p^2/c^2}$.

The electron starts from rest, so the momentum runs from 0 to $p$:

$$T=\int_0^p\frac{q\,dq}{\sqrt{1+q^2/c^2}} .$$

Put $s=1+q^2/c^2$. Then $ds=2q\,dq/c^2$, or $q\,dq=(c^2/2)\,ds$, and

$$T=\frac{c^2}{2}\int_1^{1+p^2/c^2}\frac{ds}{\sqrt s}
=c^2\left(\sqrt{1+\frac{p^2}{c^2}}-1\right).$$

The square root is $\gamma$, so $\gamma=1+T/c^2$. Moving the 1 to the other side and squaring gives

$$1+\frac{p^2}{c^2}=\left(1+\frac{T}{c^2}\right)^2
=1+\frac{2T}{c^2}+\frac{T^2}{c^4}.$$

Subtract 1 and multiply by $c^2$:

$$\boxed{p^2=2T+\frac{T^2}{c^2}}$$

The first term is the Newtonian result for unit mass. The second is the relativistic addition, and it is positive. The shape of the accelerating field does not appear: the final momentum depends on the total work alone.

### (b) The wavelength

The de Broglie relation gives

$$\lambda=\frac{2\pi}{\sqrt{2T+T^2/c^2}}
=\frac{2\pi}{\sqrt{2T}}\,\frac{1}{\sqrt{1+T/2c^2}} .$$

The first factor is the nonrelativistic estimate $\lambda_0=2\pi/\sqrt{2T}$. Therefore

$$\boxed{\frac{\lambda}{\lambda_0}=\left(1+\frac{T}{2c^2}\right)^{-1/2}}$$

For any $T>0$ the bracket exceeds 1, so $\lambda<\lambda_0$.

A relativistic wave equation leads to the same wavelength. For a stationary wave along $x$ with total energy $c^2+T$, the one-dimensional Dirac equation can be written with a real upper component $f$ and a lower component $ig$:

$$g'=\frac{T}{c}\,f,\qquad f'=-\frac{2c^2+T}{c}\,g .$$

Differentiate the second equation and insert the first:

$$f''=-\frac{2c^2+T}{c}\,\frac{T}{c}\,f
=-\left(2T+\frac{T^2}{c^2}\right)f=-p^2f .$$

The solutions are sines and cosines of $px$, which repeat after a distance $2\pi/p$. The momentum found from mechanics is thus the wave number of the Dirac wave, as $\hbar=1$ requires.

### (c) Numbers, and the reason for the order

In atomic units the kinetic energy is

$$T=\frac{100000}{27.21139}=3674.93,$$

and its ratio to the rest energy of 510999 eV is $T/c^2=0.19570$. Hence

$$p=\sqrt{2(3674.93)+3674.93\times0.19570}
=\sqrt{7349.86+719.18}=89.828 .$$

The wavelength follows:

$$\lambda=\frac{6.28319}{89.828}=0.069947\ \text{atomic units},$$

$$\lambda=0.069947\times0.0529177\ \text{nm}=0.0037014\ \text{nm}.$$

This is **3.70 pm**. The nonrelativistic momentum is $\sqrt{7349.86}=85.731$, which gives $\lambda_0=0.0038783$ nm, or 3.88 pm. The true wavelength is 4.56% below the nonrelativistic one. Stated relative to the true value, the nonrelativistic estimate is 4.78% too long.

Two numerical solutions support these values. The equation of motion was integrated through a field that rises linearly from 0.5 to 1.5 times its mean value across the gap, and it gave a final momentum of 89.8278 atomic units. The spacing of the zeros of a numerically integrated Dirac wave gave 0.0037014 nm. Both agree with the formulas to the digits shown.

The electron has this larger momentum although it is slower than Newtonian mechanics predicts. Its speed is

$$v=\frac{p}{\gamma}=\frac{89.828}{1.19570}=75.126,$$

or $0.5482\,c$, whereas the Newtonian speed is 85.731. The order $v<\sqrt{2T}<p$ holds for every positive kinetic energy. The right-hand inequality follows from $p^2=2T+T^2/c^2$. For the left-hand one, write

$$v^2=\frac{p^2}{\gamma^2}
=2T\,\frac{1+T/2c^2}{(1+T/c^2)^2},$$

and note that the denominator $1+2T/c^2+T^2/c^4$ is larger than the numerator $1+T/2c^2$.

The relation $dT=v\,dp$ gives the physical reason. At a given momentum, the relativistic speed is below the Newtonian one, so each further unit of momentum costs less energy. A fixed amount of energy therefore buys more momentum. Seen in time, with the same force at each point of the gap, the slower electron spends longer in the gap and receives a larger impulse.

This also shows what goes wrong if the correct speed is put into $2\pi/v$ and the factor $\gamma$ is forgotten. The result is 0.0044258 nm, which is longer even than the nonrelativistic estimate. The correction has then been applied in the wrong direction.

### (d) Low and high energy

**Low energy, $T\ll c^2$.** The binomial series gives

$$\frac{\lambda}{\lambda_0}=1-\frac{T}{4c^2}+\frac{3}{32}\frac{T^2}{c^4}-\dots$$

The leading correction grows in proportion to the energy. At 100000 eV it predicts a shortening of $0.19570/4=4.89\%$, compared with 4.56% from the full formula. The next term reduces the predicted shortening by 0.36 percentage points, to 4.53%. The first correction alone thus gives the right size here, but not the second digit.

**High energy, $T\gg c^2$.** Now the term $T^2/c^2$ dominates, so

$$p\approx\frac{T}{c},\qquad \lambda\approx\frac{2\pi c}{T},\qquad
\frac{\lambda}{\lambda_0}\approx\sqrt{\frac{2c^2}{T}} .$$

The wavelength now falls as $1/T$ instead of $1/\sqrt T$, and the rest mass has dropped out of the leading result. The two terms in $p^2$ are equal at $T=2c^2$, about $1.02\times10^6$ eV. The writer works at about a tenth of this energy, so the high-energy formula is unsuitable: it would give $2\pi(137.036)/3674.93=0.2343$ atomic units, more than three times the true wavelength.

### (e) Sensitivity to the energy

From $\lambda=2\pi/p$ we have $d\lambda/\lambda=-dp/p$. Since $dp=dT/v$, a small energy change $\delta T$ gives

$$\frac{\delta\lambda}{\lambda}=-\frac{\delta T}{pv}.$$

The minus sign says that more energy means a shorter wavelength. For our electron,

$$pv=89.828\times75.126\times27.21139\ \text{eV}\approx183600\ \text{eV}.$$

Take an energy spread of 1 eV as a rough value for the beam. It changes the wavelength by $1/183600$, or 0.00054%.

A second effect appears when the electron enters the resist. The average electrostatic potential inside a solid attracts the electron and raises its kinetic energy. With a rough value of 10 eV, the wavelength inside becomes shorter by 0.0054%. That is about $2\times10^{-7}$ nm, enough to alter the last digit of 0.0037014 nm but not the value 3.70 pm.

The relativistic shortening of 4.56% is more than 800 times the larger of these two effects. For these inputs, treating the electron as free and its energy as sharp is therefore a much better approximation than treating it as nonrelativistic.

## Variation 1: when is the nonrelativistic estimate good enough?

**Question.** Below what energy is $\lambda_0$ too long by less than 1% of the true wavelength?

**Solution.** Let the relative excess be $\varepsilon=\lambda_0/\lambda-1$. Part (b) gives

$$1+\varepsilon=\sqrt{1+\frac{T}{2c^2}}
\quad\Rightarrow\quad
T=2c^2\left[(1+\varepsilon)^2-1\right].$$

For $\varepsilon=0.01$ the square bracket is 0.0201, and

$$T=2\times510999\ \text{eV}\times0.0201\approx20500\ \text{eV}.$$

The excess grows with $T$, so the estimate meets the 1% requirement below this energy. Values on both sides of the limit are:

| $T$ (eV) | $\lambda$ (nm) | $\lambda_0$ (nm) | excess (%) |
|---:|---:|---:|---:|
| 10000 | 0.012205 | 0.012264 | 0.49 |
| 30000 | 0.006979 | 0.007081 | 1.46 |
| 50000 | 0.005355 | 0.005485 | 2.42 |
| 100000 | 0.003701 | 0.003878 | 4.78 |

The excess is nearly proportional to the energy, but it grows slightly more slowly. Doubling the energy from 50000 to 100000 eV raises it from 2.417% to 4.778%, slightly less than twice the first value, 4.834%. This follows from the expansion $\varepsilon=T/4c^2-T^2/32c^4+\dots$, whose second term is negative.

## Variation 2: does the wavelength set the written linewidth?

**Question.** A perfect lens focuses the 100000 eV beam into a uniformly filled cone of half-angle $a=5$ mrad, a rough value for a writer. Find the radius of the first dark ring around the focus, and compare it with the effects of scattering in the resist and the substrate.

**Solution.** Treat the beam as a set of plane waves of equal amplitude, all in phase at the focus. A wave tilted by a small angle $\theta_x$ has the transverse wave number $k\theta_x$, with $k=2\pi/\lambda$. At distance $r$ from the focus, along $x$ in the focal plane, the amplitude is

$$A(r)=\int_{\theta_x^2+\theta_y^2<a^2}e^{ik\theta_x r}\,d\theta_x\,d\theta_y
=2\int_{-a}^{a}\sqrt{a^2-\theta_x^2}\,\cos(k\theta_x r)\,d\theta_x .$$

The integral over $\theta_y$ supplied the width $2\sqrt{a^2-\theta_x^2}$, and the sine part vanished because it is odd. Substituting $\theta_x=a\sin u$ gives

$$A(r)=2a^2\int_{-\pi/2}^{\pi/2}\cos^2u\,\cos(z\sin u)\,du
=2\pi a^2\,\frac{J_1(z)}{z},\qquad z=kar .$$

The last equality may be read as the definition of the Bessel function $J_1$. Its first positive zero is at $z=3.8317$, so the dark ring has the radius

$$r=\frac{3.8317}{2\pi}\,\frac{\lambda}{a}
=0.6098\times\frac{0.0037014\ \text{nm}}{0.005}=0.45\ \text{nm}.$$

This is over 100 times the wavelength, because the cone is narrow. At fixed $a$, the nonrelativistic wavelength would give 0.47 nm.

**In the resist.** The electrons of an atom screen the potential of its nucleus over a length $R$, and the screened potential imposes structure of about that size on the wave. This gives transverse wave numbers of order $1/R$ and hence deflections of order

$$\frac{1/R}{k}=\frac{\lambda}{2\pi R}
=\frac{0.0037014}{2\pi\times0.03}\approx 0.020\ \text{rad},$$

with $R=0.03$ nm as a rough screening length for a light atom. An electron deflected at the top of a 100 nm resist film is then displaced by about $0.020\times100=2$ nm at the bottom. This is an order of magnitude for one deflection, not a predicted linewidth.

**In the substrate.** At 100000 eV an electron loses roughly 0.8 eV per nm in silicon, and the loss rate rises as it slows over most of the energy range. Its total path is therefore at most about $100000/0.8=125000$ nm. A backscattered electron cannot return to the surface farther from its entry point than the length of its path, so this is also a rough upper limit on its reach, not an estimate of the typical reach.

**Beside a real writer.** An energy of 100000 eV is in regular use for electron-beam lithography, and a 100 nm resist film is an ordinary thickness. With the energy spread and inner potential assumed in part (e), the calculated wavelength carries over almost unchanged to the beam as it enters the resist. The perfect focus does not carry over as a linewidth. Scattering in the film already gives a displacement about four times the ring radius, and backscattered electrons can expose resist far outside the spot. Lens aberrations, the finite size of the source and secondary electrons add further broadening that is not calculated here. For these inputs, then, the wavelength sets a diffraction scale of 0.45 nm, but it does not by itself set the width of the written line.

The numerical output below lists the computed values together with the rough inputs.

## Computed results

```
Kinetic energy: 100000 eV
Rest energy: 510999 eV
Hartree energy: 27.21139 eV
Bohr radius: 0.0529177 nm
T: 3674.93 atomic units
c: 137.036 atomic units
T/c^2: 0.19570 (no unit)
gamma: 1.19570 (no unit)
Momentum p, formula: 89.8278 atomic units
Momentum p, equation of motion: 89.8278 atomic units
Newtonian momentum or speed: 85.7314 atomic units
True speed v: 75.1260 atomic units
v/c: 0.5482 (no unit)
Wavelength, formula: 0.069947 atomic units
Wavelength, formula: 0.0037014 nm
Wavelength, formula: 3.7014 pm
Wavelength, Dirac wave: 0.0037014 nm
Nonrelativistic wavelength: 0.0038783 nm
Nonrelativistic wavelength: 3.8783 pm
Trap, 2 pi/v without gamma: 0.0044258 nm
True value below nonrelativistic: 4.560 %
Nonrelativistic above true: 4.778 %
Leading estimate T/(4c^2): 4.892 %
Energy for 1 % excess: 20542 eV
Table: energy (eV), true (nm), nonrelativistic (nm), excess (%)
  10000  0.012205  0.012264  0.49
  30000  0.006979  0.007081  1.46
  50000  0.005355  0.005485  2.42
  100000  0.003701  0.003878  4.78
Product p v: 183633 eV
Energy spread, rough input: 1 eV
Wavelength change from spread: 0.00054 %
Inner potential energy, rough input: 10 eV
Wavelength cut in resist: 0.0054 %
Cone half-angle, rough input: 5 mrad
First zero of J1: 3.8317 (no unit)
Dark-ring factor: 0.6098 (no unit)
Dark-ring radius: 0.451 nm
Atom size, rough input: 0.03 nm
Resist thickness, rough input: 100 nm
Scattering angle, estimate: 20 mrad
Sideways shift in resist, estimate: 2.0 nm
Silicon stopping power, rough input: 0.8 eV/nm
Path limit in silicon, estimate: 125000 nm
```
